# Radiative lifetime and bimolecular decay: a two-level model

## 1. General statement

**Premises.**
- Homogeneous semiconductor at temperature $T$; radiative band-to-band recombination is the one path.
- Emitted photons leave; the radiation inside stays thermal.
- $B$ does not depend on the carrier densities.
- The charge of the dopants is fixed and the sample stays neutral, so electrons and holes have the same excess: $n=n_0+\Delta$, $p=p_0+\Delta$.
- Boltzmann statistics in equilibrium: $n_0p_0=n_i^2$.

**Conventions.** $U$ is the net recombination rate per volume, positive when pairs disappear. $N=n_0+p_0$. The lifetime is $\tau=\Delta/U$. Below, $\Delta>0$.

**Lifetime.** Insert the densities:

$$U=B(np-n_i^2)=B\,\Delta\,(N+\Delta),\qquad \tau=\frac{1}{B(N+\Delta)} .$$

**Upper bound.** From

$$N-2n_i=(\sqrt{n_0}-\sqrt{p_0})^2\ge 0$$

follows $\tau<1/(2Bn_i)$. The bound is approached for $\Delta\to0$ in intrinsic material, $n_0=p_0=n_i$.

**Decay.** Generation by the external source stops at $t=0$, with $\Delta(0)=\Delta_0$. Then $\dot\Delta=-B\Delta(N+\Delta)$, and

$$\frac{d}{dt}\ln\frac{\Delta}{N+\Delta}=\frac{N\dot\Delta}{\Delta(N+\Delta)}=-BN .$$

Integrate and solve for $\Delta$:

$$\Delta(t)=\frac{N\Delta_0}{(N+\Delta_0)\,e^{BNt}-\Delta_0}.$$

**Two enclosing curves.** Put $y=BNt>0$.

- Since $e^y>1+y$, the decay lies below the hyperbola
$$H(t)=\frac{\Delta_0}{1+B(N+\Delta_0)t},\qquad 0<\frac{H}{\Delta}-1<\frac{e^y-1-y}{y}.$$
- Dropping $-\Delta_0$ from the denominator gives an exponential from below:
$$E(t)=\frac{N\Delta_0}{N+\Delta_0}\,e^{-BNt},\qquad 0<1-\frac{E}{\Delta}<e^{-y}.$$

So $\Delta\to H$ for $y\to0$ and $\Delta\to E$ for $y\to\infty$.

**When the hyperbola shows.** $H$ has halved at $t=1/[B(N+\Delta_0)]$, where $y=N/(N+\Delta_0)$. This $y$ is small if $\Delta_0\gg N$: the decay is then hyperbolic first and exponential later. If $\Delta_0\ll N$, the decay is close to $\Delta_0e^{-BNt}$ from the start, because

$$\frac{N}{N+\Delta_0}<\frac{\Delta(t)}{\Delta_0e^{-BNt}}<1 .$$

## 2. The smallest model

Replace each band by one level.

- Upper level: $M$ states per volume, of which $n$ are filled.
- Lower level: $M$ states per volume, of which $p$ are empty. Spin is counted in $M$.
- The levels lie an energy $E_g$ apart; $x=E_g/k_BT$.
- Every filled upper state can emit into every empty lower state with the same coefficient. Mean rates are products of mean densities.
- Thermal photons of energy $E_g$ have the occupation $\nu=1/(e^x-1)$.

$B$ denotes the spontaneous coefficient. Emission carries the factor $1+\nu$, absorption the factor $\nu$:

$$U=B\left[(1+\nu)\,np-\nu\,(M-n)(M-p)\right].$$

The filling of the levels and stimulated emission are both included. Boltzmann statistics is not assumed here.

## 3. Closed solution

Expand; the terms $\pm\nu np$ cancel:

$$U=B\left[np+\nu M(n+p)-\nu M^2\right].$$

Complete the product with shifted densities $\hat n=n+\nu M$ and $\hat p=p+\nu M$:

$$U=B\left(\hat n\hat p-\hat n_i^2\right),\qquad \hat n_i=M\sqrt{\nu(1+\nu)}=\frac{M}{2\sinh(x/2)} .$$

This is the general rate law, with a constant $\hat n_i$ that does not depend on doping.

**Equilibrium.** $U=0$ gives $\hat n_0\hat p_0=\hat n_i^2$. In the unshifted densities this reads

$$n_0p_0=e^{-x}(M-n_0)(M-p_0),$$

which is also what Fermi occupation of the two levels gives.

**Doping.** Let $A$ be the density of acceptors, all ionised. Neutrality is $p-n=A$, hence $\hat p_0-\hat n_0=A$ and

$$\hat N=\hat n_0+\hat p_0=\sqrt{A^2+4\hat n_i^2}=N+2\nu M .$$

**Lifetime and decay.** An excess $\Delta$ adds equally to $\hat n$ and $\hat p$. The steps of section 1 carry over with $N\to\hat N$:

$$\hat\tau=\frac{1}{B(\hat N+\Delta)},\qquad \Delta(t)=\frac{\hat N\Delta_0}{(\hat N+\Delta_0)e^{B\hat Nt}-\Delta_0}.$$

The levels can hold the excess if $\Delta_0\le M-p_0$ (for $A\ge0$).

**Upper bound.** $\hat N$ is smallest at $A=0$, so

$$\hat\tau<\frac{1}{2B\hat n_i}=\frac{\sinh(x/2)}{BM}.$$

## 4. Comparison with the general statement

| | general | two-level model |
|---|---|---|
| rate | $B(np-n_i^2)$ | $B(\hat n\hat p-\hat n_i^2)$ |
| sum in $\tau$ and in the decay | $N$ | $\hat N=N+2\nu M$ |
| bound on the lifetime | $1/(2Bn_i)$ | $1/(2B\hat n_i)$ |

The functional forms agree; one constant is shifted. The size of the shift follows from the intrinsic case, $A=0$:

$$n_i=\hat n_i-\nu M=\frac{M}{e^{x/2}+1},\qquad \frac{n_i}{\hat n_i}=1-e^{-x/2}.$$

The second expression is the ratio of the model's bound to the general one.

For any $A$, $\hat N\ge2\hat n_i$ gives $N\ge2n_i$. Therefore

$$0<\frac{\hat N}{N}-1=\frac{2\nu M}{N}\le\frac{1}{e^{x/2}-1}.$$

For $\Delta>0$ the relative difference of the two rates $1/\tau$ is smaller still, since $\Delta$ adds to both sums. For $x\to\infty$ the general lifetime is recovered at every doping.

## 5. A case for hand calculation

Take $e^{-x}=1/4$, $M=3\rho$ and $A=0$, with $\rho$ a unit of density.

- $\nu=1/3$, $\nu M=\rho$, $\hat n_i=2\rho$.
- $n_0=p_0=\rho$, so $N=2\rho$ and $\hat N=4\rho$.
- Bound of the model: $1/(4B\rho)$. General formula with the same $B$ and $n_i=\rho$: $1/(2B\rho)$. The ratio $1/2$ equals $1-e^{-x/2}$.

Start with the upper level full and the lower one empty: $\Delta_0=2\rho$.

- Directly: $U=B\rho^2\cdot\frac43\cdot9=12B\rho^2$.
- From the closed form: $U=B\rho^2\cdot2\cdot(4+2)=12B\rho^2$.

The decay is

$$\frac{\Delta}{\rho}=\frac{4}{3e^{4B\rho t}-1}\quad\text{(model)},\qquad \frac{\Delta}{\rho}=\frac{2}{2e^{2B\rho t}-1}\quad\text{(general)}.$$

At $B\rho t=1/4$ the model gives 0.559 and the general formula 0.871. Here $x$ is of order one, and the shift matters.

## 6. Numbers for a model of p-type GaAs

**Inputs.** $T=$ 300 K, $A=$ 10¹⁷ cm⁻³, $\Delta_0=$ 10¹⁸ cm⁻³. The gap is $E_g=$ 1.42 eV (compiled value at 300 K, Wing 2021). Assumed model parameters are $B=$ 2 × 10⁻¹⁰ cm³/s and $M=$ 10¹⁹ cm⁻³. The results below are those of the model.

**Constants.**
- $x=$ 54.9, $\hat n_i=$ 1.18 × 10⁷ cm⁻³.
- Minority density $n_0=$ 0.00138 cm⁻³.
- $\hat N=$ 1.00 × 10¹⁷ cm⁻³.

**Lifetimes.**
- At the start: $\hat\tau=$ 4.55 ns.
- For $\Delta\to0$: $\hat\tau=1/(B\hat N)=$ 50.0 ns.
- Intrinsic bound with the same $B$: 212 s.

**Decay.** Densities are in cm⁻³; $H$ and $E$ are the enclosing curves with $N\to\hat N$.

| $t$ (ns) | $\Delta$ | $H$ | $E$ | $\hat\tau$ (ns) |
|---|---|---|---|---|
| 1 | 8.18 × 10¹⁷ | 8.20 × 10¹⁷ | 8.91 × 10¹⁶ | 5.45 |
| 5 | 4.64 × 10¹⁷ | 4.76 × 10¹⁷ | 8.23 × 10¹⁶ | 8.87 |
| 50 | 5.02 × 10¹⁶ | 8.33 × 10¹⁶ | 3.34 × 10¹⁶ | 33.3 |
| 250 | 6.16 × 10¹⁴ | 1.79 × 10¹⁶ | 6.13 × 10¹⁴ | 49.7 |

The first row lies within one percent of $H$, the last within one percent of $E$.

**Distance from the general statement.** The relative shift $2\nu M/N$ is 2.79 × 10⁻²² in the doped model. At any doping it is at most 1.18 × 10⁻¹². The general lifetime, evaluated with the model's $N$, therefore agrees with $\hat\tau$ to this accuracy.

The equilibrium product is more sensitive to level filling: $n_0p_0/n_i^2=$ 0.990 at this doping. The rate law with $\hat n$ and $\hat p$ accounts for this without a change of $\hat n_i$.

## 7. Exercises

**1.** For $\Delta_0>N$, when has the excess fallen to $N$?

*Answer.* Set $\Delta/(N+\Delta)=1/2$ in the integrated equation:

$$t_N=\frac{1}{BN}\ln\frac{2\Delta_0}{N+\Delta_0}<\frac{\ln2}{BN}.$$

The model of section 6 gives 29.9 ns.

**2.** The excess is known at times $0$, $h$ and $2h$. Find $N$ and $B$.

*Answer.* The reciprocal of the decay law is

$$\frac1\Delta+\frac1N=\left(\frac1{\Delta_0}+\frac1N\right)e^{BNt}.$$

With $r_k=1/\Delta(kh)$ and $q=(r_2-r_1)/(r_1-r_0)$,

$$q=e^{BNh},\qquad \frac1N=\frac{r_1-q\,r_0}{q-1},\qquad B=\frac{\ln q}{Nh}.$$